# Forward flux sampling of memory switching in a solvable double well: a numerical check

```python
"""Forward flux sampling (FFS) of a rare memory-switching rate, tested on a
solvable double well.  Claim: rate = flux through the first interface times the
product of stage probabilities, for any later interfaces; the variance of the
estimate follows from a pair recursion and exceeds the binomial value when a
slow hidden variable correlates trajectories that share ancestors.
State index = 2*site + hidden, hidden = 0 or 1 (position of a nearby defect).
Basin A: site <= A; basin B: site >= B; L0: first interface.
K: stage matrix between hidden states; h: entrance distribution;
c: relative variance of the success probability over entrance points;
P: probability to reach B before A from the first interface.
Energies in eV, lengths in nm, times in s, temperatures in K."""
import itertools
import numpy as np
from scipy import constants as C
from scipy.optimize import minimize_scalar

KB = C.k / C.e
SITES, TOP, HALF, A, B, L0 = 49, 24, 16, 8, 40, 12
SIZE = 2 * SITES
STEP, HOP_LENGTH, NU, TEMP = 0.05, 0.3, 1e13, 358.15
E_HOP, E_FLIP, E0, E1, E_DEFECT = 1.05, 1.22, 0.45, 0.35, 0.06
RUNS, TRIALS, POOL, BURN, STAGES = 400, 500, 300, 20, 7


def build(temp=TEMP, e1=E1, e_defect=E_DEFECT, e_flip=E_FLIP, tilt=0.0):
    """Generator and Boltzmann weights; tilt = field work per site."""
    site = np.arange(SITES)
    shape = (1 - ((site - TOP) / HALF) ** 2) ** 2
    u = np.stack([E0 * shape, e_defect + e1 * shape], axis=1)
    u = (u - tilt * site[:, None]).ravel()
    gen = np.zeros((SIZE, SIZE))
    for i in range(SIZE):
        for j, barrier in ((i + 2, E_HOP), (i - 2, E_HOP), (i ^ 1, e_flip)):
            if 0 <= j < SIZE:
                gen[i, j] = NU * np.exp(-(barrier + (u[j] - u[i]) / 2)
                                        / (KB * temp))
    gen -= np.diag(gen.sum(axis=1))
    weight = np.exp(-(u - u.min()) / (KB * temp))
    return gen, weight / weight.sum()


def first_hits(gen, target):
    """Probability to reach (target, hidden) before basin A, by start state."""
    inner = np.arange(2 * A + 2, 2 * target)
    out = np.zeros((SIZE, 2))
    out[inner] = np.linalg.solve(
        -gen[np.ix_(inner, inner)],
        gen[np.ix_(inner, [2 * target, 2 * target + 1])])
    return out


def exact_rate(gen, pi):
    """Switching rate from its definition, and the density with history A."""
    q = first_hits(gen, B).sum(axis=1)
    q[2 * B:] = 1
    density = pi * (1 - q)
    into_b = sum(density[2 * B - 2 + s] * gen[2 * B - 2 + s, 2 * B + s]
                 for s in (0, 1))
    return into_b / density.sum(), density


class Exact:
    """All sampling-free FFS quantities of one model."""

    def __init__(self, gen, pi):
        self.rate, density = exact_rate(gen, pi)
        self.jump_rate = -(density @ np.diag(gen)) / density.sum()
        self.hits = {b: first_hits(gen, b) for b in range(L0, B + 1)}
        edge = np.array([2 * L0 - 2, 2 * L0 - 1])
        u = self.hits[L0].sum(axis=1)
        flow = pi[edge] * (1 - u[edge]) * gen[edge, edge + 2]
        self.flux = flow.sum() / density.sum()
        self.h0 = flow / flow.sum()
        # hidden state at one basin crossing -> hidden state at the next
        above, below = np.arange(2 * A + 2, SIZE), np.arange(2 * L0)
        down = np.linalg.solve(-gen[np.ix_(above, above)],
                               gen[np.ix_(above, [2 * A, 2 * A + 1])])
        up = np.linalg.solve(-gen[np.ix_(below, below)],
                             gen[np.ix_(below, [2 * L0, 2 * L0 + 1])])
        first = 2 * L0 - (2 * A + 2)
        self.cycle = down[first:first + 2] @ up[2 * A:2 * A + 2]
        self.r = np.trace(self.cycle) - 1
        self.h, self.c = {L0: self.h0}, {B: 0.0}
        for a in range(L0, B):
            if a > L0:
                entry = self.h0 @ self.K(L0, a)
                self.h[a] = entry / entry.sum()
            v = self.K(a, B).sum(axis=1)
            self.c[a] = self.h[a] @ v**2 / (self.h[a] @ v) ** 2 - 1
        self.P = self.h0 @ self.K(L0, B).sum(axis=1)

    def K(self, a, b):
        return self.hits[b][2 * a:2 * a + 2]

    def p(self, a, b):
        return self.h[a] @ self.K(a, b).sum(axis=1)

    def term(self, a, b):
        return (1 + self.c[b]) / self.p(a, b) - 1

    def pool_factor(self, pool):
        lag = np.arange(1, pool)
        return (pool + 2 * np.sum((pool - lag) * self.r**lag)) / pool**2

    def variance(self, path, trials, pool):
        """Relative variance of the FFS product at finite sample size."""
        both = np.outer(self.h0, self.h0)
        pair = both + self.pool_factor(pool) * (np.diag(self.h0) - both)
        mean = self.h0
        for a, b in zip(path, path[1:]):
            k = self.K(a, b)
            mean = mean @ k
            pair = (np.diag(pair.sum(axis=1) @ k) / trials
                    + (1 - 1 / trials) * k.T @ pair @ k)
        return pair.sum() / mean.sum() ** 2 - 1

    def linear(self, path, trials, pool):
        stages = sum(self.term(a, b) for a, b in zip(path, path[1:]))
        return (stages / trials
                + self.c[L0] * (1 + self.r) / (1 - self.r) / pool)

    def binomial(self, path, trials):
        return sum(1 / self.p(a, b) - 1
                   for a, b in zip(path, path[1:])) / trials


def best_paths(model, most):
    """Dynamic programming: least summed variance term for 1..most stages."""
    term = {(a, b): model.term(a, b)
            for a in range(L0, B) for b in range(a + 1, B + 1)}
    level, result = {L0: (0.0, (L0,))}, {}
    for n in range(1, most + 1):
        new = {}
        for a, (value, path) in level.items():
            for b in range(a + 1, B + 1):
                trial = value + term[a, b]
                if b not in new or trial < new[b][0]:
                    new[b] = (trial, path + (b,))
        level = new
        result[n] = level[B]
    return result, term


gen, pi = build()
ex = Exact(gen, pi)

# Decoupled defect: definition against the one-dimensional passage-time sum.
gen1, pi1 = build(e1=E0, e_defect=0.0)
site_pi = pi1.reshape(SITES, 2).sum(axis=1)
passage = sum(site_pi[:j + 1].sum() / (site_pi[j] * gen1[2 * j, 2 * j + 2])
              for j in range(A, B))
assert abs(exact_rate(gen1, pi1)[0] * passage - 1) < 1e-6

# Coupled defect: slowest relaxation of the symmetric well is twice the rate.
root = np.sqrt(pi)
sym = root[:, None] * gen / root[None, :]
relaxation = -np.linalg.eigvalsh((sym + sym.T) / 2)[-2]
assert abs(relaxation / (2 * ex.rate) - 1) < 1e-3
# Entrance distribution is stationary under basin cycles (up to order P).
assert np.allclose(ex.h0 @ ex.cycle, ex.h0, atol=1e-3)

# Interface placement.
optimum, term = best_paths(ex, 14)
brute = min(term[L0, a] + term[a, b] + term[b, B]
            for a, b in itertools.combinations(range(L0 + 1, B), 2))
assert abs(brute / optimum[3][0] - 1) < 1e-12
for n, (value, _) in optimum.items():
    assert value >= n * (ex.P ** (-1 / n) - 1) * (1 - 1e-12)
ideal = minimize_scalar(lambda x: np.expm1(x) / x**2, bounds=(0.5, 4),
                        method="bounded").x
assert abs(ideal - 2 * (1 - np.exp(-ideal))) < 1e-4
paths = {"even, whole path": tuple(range(L0, B + 1, 4)),
         "even, to top": tuple(range(L0, TOP + 1, 2)) + (B,),
         "optimised": optimum[STAGES][1]}
for path in paths.values():
    assert len(path) == STAGES + 1
    vec = ex.h0
    for a, b in zip(path, path[1:]):
        vec = vec @ ex.K(a, b)
    assert abs(ex.flux * vec.sum() / ex.rate - 1) < 1e-6
    # large samples: pair recursion against the summed variance terms
    assert abs(ex.variance(path, 10**6, 10**6)
               / ex.linear(path, 10**6, 10**6) - 1) < 1e-2

# Stochastic simulation: jump by jump, no knowledge of the exact solution.
rng = np.random.default_rng(20)
total = -np.diag(gen)
index = np.arange(SIZE)
up_prob = np.array([gen[i, i + 2] if i + 2 < SIZE else 0 for i in index]) / total
down_prob = np.array([gen[i, i - 2] if i >= 2 else 0 for i in index]) / total
cut1, cut2 = up_prob, up_prob + down_prob
move = np.stack([np.minimum(index + 2, SIZE - 1), np.maximum(index - 2, 0),
                 index ^ 1], axis=1).ravel()


def jump(state, x):
    choice = (x > cut1[state]).astype(np.int64) + (x > cut2[state])
    return move[3 * state + choice]


def basin_runs():
    """Time for POOL crossings of L0 from A, share of them with hidden = 1,
    number of spontaneous switches, and total simulated time.  A run that
    reaches B is put back at the edge of A with its hidden state kept; this
    changes the basin averages only to order P."""
    state = np.full(RUNS, 2 * A)
    armed = np.ones(RUNS, bool)
    count = np.zeros(RUNS, int)
    ones, clock = np.zeros(RUNS), np.zeros(RUNS)
    begin, end = np.zeros(RUNS), np.zeros(RUNS)
    switches = 0
    while count.min() < BURN + POOL:
        xs = rng.random((500, RUNS))
        waits = rng.exponential(size=(500, RUNS))
        for x, wait in zip(xs, waits):
            clock += wait / total[state]
            state = jump(state, x)
            if state.max() >= 2 * B:
                gone = np.flatnonzero(state >= 2 * B)
                switches += gone.size
                state[gone] = 2 * A + (state[gone] & 1)
            armed |= state < 2 * A + 2
            who = np.flatnonzero(armed & (state >= 2 * L0))
            if who.size:
                armed[who] = False
                count[who] += 1
                now = count[who]
                first, last = who[now == BURN], who[now == BURN + POOL]
                begin[first], end[last] = clock[first], clock[last]
                keep = who[(now > BURN) & (now <= BURN + POOL)]
                ones[keep] += state[keep] & 1
    return end - begin, ones / POOL, switches, clock.sum()


def run_trials(start, target):
    final, ids, state, jumps = start.copy(), np.arange(start.size), start, 0
    while ids.size:
        state = jump(state, rng.random(state.size))
        jumps += state.size
        done = (state < 2 * A + 2) | (state >= 2 * target)
        if done.any():
            final[ids[done]] = state[done]
            ids, state = ids[~done], state[~done]
    return final, jumps


def ffs(path, share):
    """RUNS independent products; a stored point is fixed by its hidden state."""
    product, jumps = np.ones(RUNS), 0
    for a, b in zip(path, path[1:]):
        hidden = rng.random((RUNS, TRIALS)) < share[:, None]
        final, used = run_trials((2 * a + hidden).ravel(), b)
        final = final.reshape(RUNS, TRIALS)
        won = final >= 2 * b
        wins = won.sum(axis=1)
        product *= wins / TRIALS
        share = (won & (final % 2 == 1)).sum(axis=1) / np.maximum(wins, 1)
        jumps += used
    return product, jumps / RUNS


duration, share0, switches, basin_time = basin_runs()
expected = ex.rate * basin_time
# four Poisson standard deviations, plus one because counts are whole numbers
assert abs(switches - expected) < 4 * np.sqrt(expected) + 1
flux_mc = POOL * RUNS / duration.sum()
flux_err = duration.std(ddof=1) / duration.mean() / np.sqrt(RUNS)
assert abs(flux_mc / ex.flux - 1) < 4 * flux_err
pool_var = ex.pool_factor(POOL) * ex.h0[0] * ex.h0[1]
assert abs(share0.var(ddof=1) / pool_var - 1) < 0.3  # four standard errors

results = {}
for name, path in paths.items():
    product, jumps = ffs(path, share0)
    var = ex.variance(path, TRIALS, POOL)
    ratio = product / ex.P
    assert abs(ratio.mean() - 1) < 4 * np.sqrt(var / RUNS)
    sample = ratio.var(ddof=1)
    if name != "even, whole path":  # that one is too skewed for a variance test
        assert abs(sample / var - 1) < 0.45  # about four standard errors
        assert sample > 1.3 * ex.binomial(path, TRIALS)
    results[name] = (product, jumps, var, sample)
best = paths["optimised"]
product, jumps, var, sample = results["optimised"]
binom = ex.binomial(best, TRIALS)
assert var <= results["even, to top"][2] < results["even, whole path"][2]

# A fast defect must remove the excess variance.
fast = Exact(*build(e_flip=0.80))
fast_excess = fast.variance(best, TRIALS, POOL) / fast.binomial(best, TRIALS)
assert fast_excess < 1.1 < var / binom

# Effects outside the retention model.
kt = KB * TEMP
field = 0.1 / 5.0                                   # V/nm: 0.1 V over 5 nm
work = 2 * field * HOP_LENGTH                       # eV per hop, charge 2e
read_factor = exact_rate(*build(tilt=work))[0] / ex.rate
spread_factor = np.exp(0.05**2 / (2 * kt**2))
wigner = 1 + (C.h * NU / (C.k * TEMP)) ** 2 / 24
rate_room = exact_rate(*build(temp=298.15))[0]
rate_warm = exact_rate(*build(temp=TEMP + 5))[0]
activation = KB * np.log(rate_warm / ex.rate) / (1 / TEMP - 1 / (TEMP + 5))

year = C.Julian_year
print(f"Temperature {TEMP:.2f} K, kT {kt:.5f} eV, attempt rate {NU:.1e} 1/s")
print(f"Barriers: hop {E_HOP} eV, defect move {E_FLIP} eV")
print(f"Collective barrier {E0} / {E1} eV, defect cost {E_DEFECT} eV")
print(f"Site step {STEP} nm, well distance {2*HALF*STEP:.2f} nm")
print(f"Sites: A <= {A}, first interface {L0}, top {TOP}, B >= {B}")
print(f"Level hop rate {NU*np.exp(-E_HOP/kt):.4e} 1/s")
print(f"Exact rate {ex.rate:.4e} 1/s, mean life {1/ex.rate/year:.2f} years")
print(f"Half the slowest relaxation rate {relaxation/2:.4e} 1/s")
print(f"Decoupled well: passage time {passage/year:.2f} years")
print(f"Exact first flux {ex.flux:.4e} 1/s, exact P {ex.P:.4e}")
print(f"Entrance share with defect moved {ex.h0[1]:.4f}")
v0 = ex.K(L0, B).sum(axis=1)
print(f"P from first interface: defect home {v0[0]:.3e}, moved {v0[1]:.3e}")
print(f"Crossing correlation r {ex.r:.4f}, c at first interface {ex.c[L0]:.3f}")
print(f"Effective pool size {1/ex.pool_factor(POOL):.1f} of {POOL} points")
print(f"Runs {RUNS}, trials per stage {TRIALS}, burn-in crossings {BURN}")
print(f"Sampled flux {flux_mc:.4e} 1/s, relative error {flux_err:.4f}")
print(f"Switches seen in all basin runs {switches}, expected {expected:.2f}")
for name, path in paths.items():
    prod, used, v, s = results[name]
    print(f"[{name}] sites {path}")
    print("  stage p:", " ".join(f"{ex.p(a, b):.4f}"
                                 for a, b in zip(path, path[1:])))
    print(f"  mean P {prod.mean():.4e}, runs ending at zero {np.sum(prod == 0)}")
    print(f"  relative sd: exact {v**.5:.4f}, sampled {s**.5:.4f}, "
          f"binomial {ex.binomial(path, TRIALS)**.5:.4f}")
    print(f"  trial jumps per run {used:.3e}, variance x jumps {v*used:.3e}")
print("c at optimised interfaces:", " ".join(f"{ex.c[a]:.3f}" for a in best))
print(f"Large-sample relative sd, optimised {ex.linear(best, TRIALS, POOL)**.5:.4f}")
print(f"Variance / binomial: slow defect {var/binom:.3f}, fast {fast_excess:.3f}")
error = np.abs(product / ex.P - 1)
print(f"Runs within 2 sd of exact P: binomial sd {np.mean(error < 2*binom**.5):.3f}, "
      f"full sd {np.mean(error < 2*var**.5):.3f}")
print(f"Ideal memoryless stage p {np.exp(-ideal):.4f}")
bound = STAGES * (ex.P ** (-1 / STAGES) - 1) / TRIALS
print(f"Equal-p lower bound on relative sd, {STAGES} stages {bound**.5:.4f}")
for n in (2, 4, 7, 10, 14):
    v = n * optimum[n][0] / (STAGES * TRIALS)
    print(f"Best {n} stages, {STAGES*TRIALS} trials in all: stage variance {v:.4f}")
rates = POOL / duration * product
print(f"First run alone: rate {rates[0]:.3e} 1/s")
print(f"Relative sd of one complete rate estimate {rates.std(ddof=1)/rates.mean():.4f}")
print(f"All runs: rate {flux_mc*product.mean():.4e} 1/s, "
      f"relative error of mean P {np.sqrt(var/RUNS):.4f}")
direct = ex.jump_rate / ex.rate
run_cost = jumps + (POOL + BURN) * ex.jump_rate / ex.flux
print(f"Jumps: one direct switch {direct:.3e}, one FFS run {run_cost:.3e}")
print(f"Direct / FFS cost at equal error, flux error left out: {direct/var/run_cost:.3e}")
print(f"Steady 0.1 V read: field {field*10:.2f} MV/cm, rate factor {read_factor:.1f}")
print(f"Barrier spread 0.05 eV: mean-rate factor {spread_factor:.2f}")
print(f"Ion tunnelling (Wigner) rate factor {wigner:.3f}")
print(f"5 K warmer: rate factor {rate_warm/ex.rate:.3f}, activation {activation:.3f} eV")
print(f"At 298.15 K: rate {rate_room:.3e} 1/s, life {1/rate_room/year:.3e} years")
print("OK")
```

Running it gives:

```
Temperature 358.15 K, kT 0.03086 eV, attempt rate 1.0e+13 1/s
Barriers: hop 1.05 eV, defect move 1.22 eV
Collective barrier 0.45 / 0.35 eV, defect cost 0.06 eV
Site step 0.05 nm, well distance 1.60 nm
Sites: A <= 8, first interface 12, top 24, B >= 40
Level hop rate 1.6777e-02 1/s
Exact rate 1.4406e-09 1/s, mean life 22.00 years
Half the slowest relaxation rate 1.4405e-09 1/s
Decoupled well: passage time 79.23 years
Exact first flux 2.9581e-04 1/s, exact P 4.8700e-06
Entrance share with defect moved 0.1704
P from first interface: defect home 1.588e-06, moved 2.085e-05
Crossing correlation r 0.6244, c at first interface 2.211
Effective pool size 69.8 of 300 points
Runs 400, trials per stage 500, burn-in crossings 20
Sampled flux 2.9493e-04 1/s, relative error 0.0025
Switches seen in all basin runs 2, expected 0.71
[even, whole path] sites (12, 16, 20, 24, 28, 32, 36, 40)
  stage p: 0.0089 0.0124 0.0888 0.5244 0.9543 0.9992 1.0000
  mean P 4.6451e-06, runs ending at zero 12
  relative sd: exact 0.7828, sampled 0.6989, binomial 0.6370
  trial jumps per run 5.349e+04, variance x jumps 3.278e+04
[even, to top] sites (12, 14, 16, 18, 20, 22, 24, 40)
  stage p: 0.1095 0.0809 0.0915 0.1353 0.2273 0.3908 0.5000
  mean P 4.8975e-06, runs ending at zero 0
  relative sd: exact 0.3997, sampled 0.3934, binomial 0.2890
  trial jumps per run 6.899e+04, variance x jumps 1.102e+04
[optimised] sites (12, 14, 15, 16, 18, 20, 22, 40)
  stage p: 0.1095 0.2868 0.2821 0.0915 0.1353 0.2273 0.1954
  mean P 4.8099e-06, runs ending at zero 0
  relative sd: exact 0.3823, sampled 0.3540, binomial 0.2720
  trial jumps per run 6.042e+04, variance x jumps 8.830e+03
c at optimised interfaces: 2.211 1.207 0.810 0.518 0.180 0.044 0.005 0.000
Large-sample relative sd, optimised 0.3767
Variance / binomial: slow defect 1.975, fast 1.031
Runs within 2 sd of exact P: binomial sd 0.880, full sd 0.973
Ideal memoryless stage p 0.2032
Equal-p lower bound on relative sd, 7 stages 0.2576
Best 2 stages, 3500 trials in all: stage variance 0.5928
Best 4 stages, 3500 trials in all: stage variance 0.1334
Best 7 stages, 3500 trials in all: stage variance 0.1100
Best 10 stages, 3500 trials in all: stage variance 0.1145
Best 14 stages, 3500 trials in all: stage variance 0.1474
First run alone: rate 1.717e-09 1/s
Relative sd of one complete rate estimate 0.3652
All runs: rate 1.4186e-09 1/s, relative error of mean P 0.0191
Jumps: one direct switch 2.211e+07, one FFS run 9.488e+04
Direct / FFS cost at equal error, flux error left out: 1.595e+03
Steady 0.1 V read: field 0.20 MV/cm, rate factor 241.0
Barrier spread 0.05 eV: mean-rate factor 3.71
Ion tunnelling (Wigner) rate factor 1.075
5 K warmer: rate factor 1.891, activation 1.428 eV
At 298.15 K: rate 1.270e-13 1/s, life 2.494e+05 years
OK
```
